# Why D1 is at least √2 times T1 for closed shells

A coupled-cluster calculation with single and double excitations (CCSD) on a bent TiO$_2$ molecule gives a 12 × 40 table of singles amplitudes. Two diagnostics condense this table into one number each, and they come out as $T_1=0.0365$ and $D_1=0.106$. The second is 2.91 times the first, although both measure the size of the same amplitudes. For a table of this shape, with 12 correlated occupied orbitals, the ratio could not have been below $\sqrt2=1.41$ or above $\sqrt{24}=4.90$, whatever values the amplitudes had taken. The lower limit is a general property of closed shells. It is derived below in two ways, which also show what the value 2.91 says about the molecule.

The calculation uses the def2-SVP basis, a restricted Hartree-Fock reference, seven frozen core orbitals, and a model geometry with Ti–O distances of 1.65 Å and an O–Ti–O angle of 110°. The frozen orbitals are Ti 1s, 2s, 2p and the two O 1s, so the twelve correlated orbitals include the Ti 3s and 3p shells. The numbers belong to that level of theory and that geometry; their convergence with the basis set is not established here.

## The amplitudes and the two diagnostics

Let the reference determinant $\Phi$ have $n$ doubly occupied correlated orbitals $\phi_i$ and $v$ virtual orbitals $\phi_a$, all real and orthonormal. Frozen orbitals are not counted in $n$, so the number of correlated electrons is $N=2n$. The singles operator of a closed-shell calculation is

$$\hat T_1=\sum_{ia}t_{ia}E_{ai},\qquad E_{ai}=\sum_{s=\uparrow,\downarrow}a^\dagger_{as}a_{is}.$$

The same amplitude $t_{ia}$ serves both spins. The real numbers $t_{ia}$ form an $n\times v$ matrix $t$, and

$$T_1=\frac{\lVert t\rVert}{\sqrt{2n}},\qquad \lVert t\rVert^2=\sum_{ia}t_{ia}^2,\qquad D_1=\sigma_{\max}(t).$$

Here $\sigma_{\max}$ is the largest singular value, that is, the square root of the largest eigenvalue of the $n\times n$ matrix $M=tt^{T}$. The operator $\hat T_1$ carries a hat; the diagnostic $T_1$ does not. If $t=0$, both diagnostics vanish and the inequality is trivial, so $t\neq0$ is assumed whenever a ratio is formed.

The norm in $T_1$ runs over spatial amplitudes, while the denominator counts electrons. This choice fixes the factor $\sqrt2$. In $\hat T_1\Phi$ each $t_{ia}$ multiplies two orthonormal determinants, one for each spin, so $\lVert\hat T_1\Phi\rVert^2=2\lVert t\rVert^2$. A diagnostic built from the spin-orbital norm would be

$$T_1^{\rm so}=\frac{\sqrt2\,\lVert t\rVert}{\sqrt{2n}}=\sqrt2\,T_1 .$$

The spin-orbital amplitude matrix consists of two identical blocks $t$, so its largest singular value is still $D_1$. In that convention the result $D_1\ge\sqrt2\,T_1$ reads $D_1\ge T_1^{\rm so}$.

Neither diagnostic depends on how the orbitals are chosen within the correlated occupied space and within the virtual space. The frozen orbitals stay fixed here, since mixing them with correlated ones would change the correlated space itself. Let $\phi_i=\sum_kU_{ik}\phi'_k$ and $\phi_a=\sum_cV_{ac}\phi'_c$ with orthogonal $U$ and $V$. The creation and annihilation operators transform in the same way, so $E_{ai}=\sum_{kc}U_{ik}V_{ac}E'_{ck}$ and

$$\hat T_1=\sum_{kc}t'_{kc}E'_{ck},\qquad t'=U^{T}tV .$$

Since $VV^{T}=1$, it follows that $t't'^{T}=U^{T}tt^{T}U$, which has the same eigenvalues and the same trace as $M$. The CCSD solution itself carries over. Its equations set the projections of $e^{-\hat T}He^{\hat T}\Phi$ on all singles and all doubles to zero, and the rotation mixes singles among themselves and doubles among themselves. The same operator $\hat T$ therefore solves the equations in the new orbitals.

## First derivation: the spectrum of $tt^{T}$

The matrix $M$ is real and symmetric, so it can be diagonalized as $M=Q\Lambda Q^{T}$ with $Q$ orthogonal. Its eigenvalues are not negative, because $x^{T}Mx=\lVert t^{T}x\rVert^2\ge0$ for every $x$. They can be written $\sigma_1^2\ge\sigma_2^2\ge\dots\ge\sigma_n^2\ge0$, with $\sigma_1=D_1$.

The norm of $t$ is a trace, and a trace is the sum of the eigenvalues:

$$\lVert t\rVert^2=\sum_i\sum_a t_{ia}t_{ia}=\sum_iM_{ii}=\operatorname{Tr}M=\sum_{k=1}^{n}\sigma_k^2 .$$

None of the $n$ terms exceeds $\sigma_1^2$, so

$$\lVert t\rVert^2\le n\,D_1^2 .$$

Division by $2n$ gives $T_1^2\le D_1^2/2$, and since both diagnostics are nonnegative,

$$D_1\ge\sqrt2\,T_1 .$$

The trace identity gives more than the inequality. Define

$$n_{\rm eff}=\frac{\sum_k\sigma_k^2}{\sigma_1^2}=\frac{\lVert t\rVert^2}{D_1^2}.$$

Then $2nT_1^2=\lVert t\rVert^2=n_{\rm eff}D_1^2$, and therefore

$$\frac{D_1}{T_1}=\sqrt{\frac{2n}{n_{\rm eff}}} .$$

The number $n_{\rm eff}$ counts how many equally strong singular directions would give the same norm. It is at least 1, because the sum contains $\sigma_1^2$ itself. It is at most $r=\min(n,v)$, because the number of nonzero singular values is the rank of $t$. Hence

$$\sqrt{\frac{2n}{r}}\;T_1\le D_1\le\sqrt{2n}\,T_1 .$$

With $v\ge n$ the left side is $\sqrt2\,T_1$. With fewer virtual than occupied orbitals it is larger, and $\sqrt2\,T_1$ cannot be reached.

Equality $D_1=\sqrt2\,T_1$ requires $\sum_k\sigma_k^2=n\sigma_1^2$, so all $n$ singular values must equal $D_1$. Then $M=Q(D_1^2\,1)Q^{T}=D_1^2\,1$. Conversely, $M=D_1^2\,1$ gives $\operatorname{Tr}M=nD_1^2$ and hence equality. At the other end, $D_1=\sqrt{2n}\,T_1$ holds when a single singular value is nonzero.

### The molecule

For TiO$_2$, $n=12$, $v=40$ and $\lVert t\rVert=0.1788$. The diagnostics and the effective number of directions are

$$T_1=\frac{0.1788}{\sqrt{24}}=0.0365,\qquad n_{\rm eff}=\frac{0.17883^2}{0.10637^2}=2.83,$$

and the ratio follows as $\sqrt{24/2.83}=2.91$. The lower bound on $D_1$ is $\sqrt2\times0.0365=0.0516$, and the upper bound is $\lVert t\rVert=0.179$. The ratio is well above $\sqrt2$ because the singles are concentrated. The five largest singular values are 0.106, 0.084, 0.072, 0.069 and 0.054, and the sixth is 0.018. The first five supply 97% of $\lVert t\rVert^2$, while the other seven of the twelve directions enter the denominator of $T_1$ with full weight.

The electron count has to match the correlated space. If all 38 electrons were counted, $T_1$ would appear as $0.1788/\sqrt{38}=0.0290$, lower by a fifth, with no change in the amplitudes. The choice of core acts in a similar way. The four Ti 3s and 3p orbitals carry only a few percent of $\lVert t\rVert^2$ but count fully in $n$. Dropping them from the count, with the other amplitudes taken as unchanged, gives $T_1\approx0.18/\sqrt{16}\approx0.045$ and a ratio near $2.91\sqrt{8/12}\approx2.4$. Part of the value 2.91 thus reflects which orbitals are correlated.

### Separated fragments

Consider closed-shell fragments $A,B,\dots$ that do not interact, with a reference that is the product of the fragment references. The sum $\hat T=\hat T_A+\hat T_B+\dots$ of the fragment solutions then solves the CCSD equations of the whole. To see this for two fragments, note that $e^{-\hat T}He^{\hat T}$ splits into $\bar H_A+\bar H_B$, where each term acts on one fragment and conserves its electron number. Projections on states with electrons transferred between fragments therefore vanish. So do projections on a single excitation of $A$ combined with one of $B$, because each term leaves one fragment in its reference state, which is orthogonal to the excited one. The remaining projections are the fragment equations.

In fragment orbitals $t$ is thus block diagonal, and its singular values are those of all the blocks together:

$$D_1=\max_A D_1^{(A)},\qquad T_1^2=\frac{\sum_A\lVert t_A\rVert^2}{\sum_AN_A}=\frac{\sum_AN_A\,(T_1^{(A)})^2}{\sum_AN_A}.$$

The diagnostic $D_1$ reports the worst fragment, and $T_1$ reports an average over electrons. A Hubbard dimer with two electrons, hopping 1, on-site repulsion $U=2$ and site-energy difference 1 has one occupied and one virtual orbital. Then $n_{\rm eff}=n=1$ and the bound is an equality: $D_1=0.0316$, $T_1=0.0224$. Now add $m$ distant dimers with equal site energies, whose singles vanish for a reason given in the last section. This leaves $n_{\rm eff}=1$ but raises $n$ to $1+m$, so the ratio becomes $\sqrt{2(1+m)}$. For $m=1$ and $m=3$ the calculation gives $T_1=0.0158$ and $0.0112$ with $D_1$ unchanged, and the ratios are 2.00 and 2.83. The description of the first dimer has become neither better nor worse, yet $T_1$ has halved at $m=3$.

## Second derivation: a maximum is at least a mean

The second route looks at one occupied orbital at a time. For a unit vector $x$, the combination $\phi_x=\sum_ix_i\phi_i$ is a normalized occupied orbital. The singles operator assigns to it the correction

$$\delta_x=\sum_a\Big(\sum_ix_it_{ia}\Big)\phi_a=\sum_a(t^{T}x)_a\,\phi_a,\qquad \lVert\delta_x\rVert=\lVert t^{T}x\rVert .$$

**$D_1$ is the largest correction.** The function $f(x)=\lVert t^{T}x\rVert^2=x^{T}Mx$ is continuous on the unit sphere, which is closed and bounded, so it has a maximum $\mu$ at some $x_*$. Take any unit vector $y$ orthogonal to $x_*$ and move along $x_*\cos\alpha+y\sin\alpha$. The derivative of $f$ at $\alpha=0$ is $2y^{T}Mx_*$, and it must vanish. Thus $Mx_*$ has no component orthogonal to $x_*$, which means $Mx_*=\mu x_*$, so $\mu$ is an eigenvalue of $M$. Any other eigenvalue $\lambda$ with unit eigenvector $z$ satisfies $\lambda=f(z)\le\mu$. Hence $\mu$ is the largest eigenvalue, and

$$D_1=\max_{\lVert x\rVert=1}\lVert t^{T}x\rVert .$$

**$\sqrt2\,T_1$ is a root-mean-square correction.** For the orbital $\phi_i$ itself, $x$ is the coordinate vector $e_i$ and $\lVert\delta_i\rVert^2=\sum_at_{ia}^2$. The mean over the $n$ occupied orbitals is

$$\frac1n\sum_{i}\lVert\delta_i\rVert^2=\frac{\lVert t\rVert^2}{n}=2T_1^2 .$$

Each term on the left is at most $D_1^2$, because $e_i$ is one of the unit vectors over which the maximum is taken. The mean is therefore at most $D_1^2$, so $2T_1^2\le D_1^2$ and again

$$D_1\ge\sqrt2\,T_1 .$$

The factor $\sqrt2$ now has a plain origin: $T_1$ divides by the number of electrons, while the mean correction is taken over orbitals, of which there are half as many. In TiO$_2$ the root-mean-square correction is 0.052 per occupied orbital, and the largest is 0.106.

Equality requires every term of the mean to equal $D_1^2$. Each $e_i$ is then a maximizer, and by the stationarity argument an eigenvector of $M$ with eigenvalue $D_1^2$. This gives $M=D_1^2\,1$, as before.

The same reasoning applied to the virtual orbitals gives the sharper bound for small $v$. For a unit vector $y$ in the virtual space with $ty\neq0$, set $x=ty/\lVert ty\rVert$. Then

$$\lVert ty\rVert=x^{T}ty=(t^{T}x)^{T}y\le\lVert t^{T}x\rVert\le D_1 ,$$

where the first inequality is that of Cauchy and Schwarz. Summing $\lVert ty\rVert^2$ over the $v$ coordinate vectors gives $\lVert t\rVert^2\le vD_1^2$, or $D_1\ge\sqrt{2n/v}\;T_1$.

### The correction as an angle

The corrections $\delta_i$ describe a real change of orbitals. The operator $\hat T_1$ obeys

$$[\hat T_1,a^\dagger_{is}]=\sum_at_{ia}a^\dagger_{as},\qquad[\hat T_1,a^\dagger_{as}]=0 .$$

The second commutator of $\hat T_1$ with $a^\dagger_{is}$ therefore vanishes, and the expansion of the transformed operator stops after one term:

$$e^{\hat T_1}a^\dagger_{is}e^{-\hat T_1}=a^\dagger_{is}+\sum_at_{ia}a^\dagger_{as}.$$

Frozen-orbital operators commute with $\hat T_1$, and $e^{\hat T_1}$ leaves the vacuum unchanged. Writing $\Phi$ as a product of creation operators on the vacuum shows that $e^{\hat T_1}\Phi$ is again a single determinant, with orbitals $\phi_i+\delta_i$ in place of $\phi_i$.

A general vector in the new correlated occupied space is proportional to $\phi_x+\delta_x$ with $\lVert x\rVert=1$. Its part in the old occupied space is $\phi_x$, of length 1, and its part outside is $\delta_x$. The angle $\theta_x$ it makes with the old space satisfies $\tan\theta_x=\lVert\delta_x\rVert$, so

$$D_1=\tan\theta_{\max}.$$

For TiO$_2$, $\theta_{\max}=\arctan0.1064=6.1^\circ$. This angle belongs to the determinant $e^{\hat T_1}\Phi$, not to the full CCSD state, which also contains doubles.

## What each derivation assumes

Both derivations use orthonormal orbitals, one amplitude matrix shared by the two spins, and $N=2n$. Real orbitals are only a convenience. For complex amplitudes, $M=tt^\dagger$ and transposes of vectors become adjoints. The second derivation then starts from $\phi_x=\sum_ix_i^*\phi_i$, whose correction has the norm $\lVert t^\dagger x\rVert$, and the stationarity condition, applied to both $y$ and $\mathrm{i}y$, again gives $Mx_*=\mu x_*$. The first uses the complete diagonalization of $M$. In return it displays the whole list of singular values, which lets $n_{\rm eff}$ be read as a count of directions and from which the fragment rule follows. The value of $n_{\rm eff}$ itself needs only $\lVert t\rVert$ and $D_1$: it is $n$ times the mean squared correction divided by the largest squared correction, and different spectra can share the same $n_{\rm eff}$. The second needs the largest eigenvalue alone, and obtains it from a maximum. It works in whatever orbitals are at hand and gives the two diagnostics a meaning orbital by orbital, but a mean and a maximum do not reveal how the other singular values are distributed.

The closed-shell assumption enters both at the same place. With different amplitudes $t_\uparrow$ and $t_\downarrow$ for $n_\uparrow$ and $n_\downarrow$ electrons, let $D_1$ be the larger of the two largest singular values. The argument applied to each spin gives

$$\lVert t_\uparrow\rVert^2+\lVert t_\downarrow\rVert^2\le(n_\uparrow+n_\downarrow)D_1^2 ,$$

which is $D_1\ge T_1^{\rm so}$. The factor in front of a spin-orbital $T_1$ is 1, and $\sqrt2$ must not be carried over to it.

Neither derivation uses the coupled-cluster equations. The inequality holds for any matrix $t$, converged or not, and so it cannot certify a calculation. It does order the two diagnostics: $D_1\le d$ guarantees $T_1\le d/\sqrt2$, whereas $T_1\le d/\sqrt2$ guarantees no more than $D_1\le\sqrt n\,d$, a limit that loosens as the system grows.

In a model with one orbital of each symmetry, both diagnostics can even vanish where the reference fails. Take the Hubbard dimer with equal site energies, hopping $\tau>0$ and repulsion $U>0$, and occupy the symmetric orbital $g$ twice. Exchange of the sites leaves this reference unchanged and reverses the sign of a single excitation into the antisymmetric orbital $u$. The singles therefore vanish in the symmetric ground state at every $U$. The doubly occupied states $g^2$ and $u^2$ are coupled by the matrix

$$\begin{pmatrix}-2\tau+U/2&U/2\\U/2&2\tau+U/2\end{pmatrix},$$

whose lower eigenvalue is $E=U/2-\sqrt{4\tau^2+U^2/4}$. The first row of the eigenvalue equation, $(-2\tau+U/2-E)c_g+(U/2)c_u=0$, gives

$$\frac{c_u}{c_g}=-\frac{\sqrt{4\tau^2+U^2/4}-2\tau}{U/2}=\frac{4\tau}{U}-\sqrt{1+\frac{16\tau^2}{U^2}} .$$

For $U\gg\tau$ this tends to $-1$: the two determinants carry equal weight, so the reference $g^2$ holds only half of the ground state, while $T_1=D_1=0$. The exact zero is special to this two-orbital model, which corresponds to H$_2$ in a minimal basis. In a larger basis the occupied orbital can mix with virtual orbitals of its own symmetry: H$_2$ at 3 Å in cc-pVDZ has a reference weight of 0.56 together with $D_1=0.12$ and $T_1=0.083$. A small $D_1$ means that the singles ask for little change of any occupied orbital, while a small $T_1$ says this only on average. The size of the doubles has to be examined separately.

The numerical check tests the bounds on matrices at and near the equality case, the angle formula, the fragment rule and the invariance under orbital rotations.

## Values computed for the example and the checks

```
TiO2 molecule, RHF-CCSD/def2-SVP
Ti-O distance: 1.65 angstrom
O-Ti-O angle: 110 degrees
basis functions: 59
all electrons: 38
frozen orbitals: 7
correlated occupied orbitals n: 12
virtual orbitals v: 40
correlated electrons N: 24
RHF energy: -997.855310 hartree
CCSD correlation energy: -0.692978 hartree
singular values of t (dimensionless):
  0.10637  0.08399  0.07159  0.06863
  0.05366  0.01772  0.01252  0.01248
  0.01171  0.00862  0.00573  0.00485
Frobenius norm of t: 0.17883
T1: 0.03650
D1: 0.10637
sqrt(2) T1, lower bound on D1: 0.05162
sqrt(2n) T1, upper bound on D1: 0.17883
D1/T1: 2.9141
n_eff: 2.8262
share of largest value in norm squared: 0.3538
largest orbital-space angle: 6.072 degrees
T1 if frozen electrons were counted: 0.02901
T1 with spin-orbital norm: 0.05162
rotated-orbital residual: 1.1e-09
Hubbard dimers (energies in units of the hopping)
U: 2.0, site-energy difference: 1.0
exact single amplitude, polar dimer: 0.031617
bystanders 0: T1 0.022357, D1 0.031617, D1/T1 1.4142
bystanders 1: T1 0.015809, D1 0.031617, D1/T1 2.0000
bystanders 3: T1 0.011178, D1 0.031617, D1/T1 2.8284
```
